**Foster-to-Cauer conversion with a nearly cancelling pole pair**

The program converts $Z(s)=\sum_i R_i/(1+s\tau_i)$ into a Cauer ladder with resistances $r_k$ (K/W) and heat capacities $c_k$ (J/K), counted from the junction. It asserts that diagonalizing the ladder's heat equations returns the Foster data, and that the closed forms for the last cell agree with high-precision division. For the example's pair near 0.01 s, with relative gap $\delta$, perturbations confirm that an error in the $s^2$ coefficient of the denominator is amplified in $r_n$ as $\delta^{-2}$ and an error of one time constant of the pair as $2/\delta$, while that coefficient's effect on $r_nc_n$ stays bounded. Further assertions cover the error of double-precision division over random fits, the limit of one tiny Foster resistance, the choice of working precision, and the error bound for merging the pair. In the five-term example, the program's double-precision division gives a negative last resistance at $\delta=10^{-8}$ and a positive one about $10^4$ times too large at $10^{-10}$; these signs and values depend on the order of operations. At the latter gap the other four cells and the sampled impedance remain accurate to rounding level. For a 1% gap, merging the pair changes the step response by at most about $5.7\times10^{-6}$ K/W on the time grid used.

## Program and output

```python
"""Foster -> Cauer conversion of a thermal impedance, and its instability.

Result under test: Z(s) = sum R_i/(1+s tau_i) equals a ladder of shunt heat
capacities c_k and series resistances r_k (junction first, ambient last).
The last cell obeys
  1/r_n = sum a_i,   1/(r_n c_n) = sum(a_i/tau_i)/sum(a_i),
  a_i = (1/R_i) prod_{j != i} [tau_i/(tau_i-tau_j)]^2,
so the close pole pair of the main example makes r_n tiny, and division of
rounded polynomial coefficients loses it as the gap closes.  A close pair among
the fast terms can make an inner cell small instead.  Units: R, r in K/W; tau in s; c in J/K.
gap = relative distance of two neighbouring time constants.
"""
import math
import numpy as np
from mpmath import mp, mpf

mp.dps = 100
EPS = float(np.finfo(float).eps)


def times_factor(poly, tau):
    """Multiply an ascending coefficient list by (1 + s tau)."""
    return [a + tau * b for a, b in zip(poly + [0], [0] + poly)]


def coefficients(R, tau):
    num, den = [], [1]
    for r, t in zip(R, tau):
        num = [a + r * b for a, b in zip(times_factor(num, t), den)]
        den = times_factor(den, t)
    return num, den


def divide(num, den):
    """Continued-fraction expansion; returns resistances and capacities."""
    res, cap = [], []
    while num:
        c = den[-1] / num[-1] if num[-1] != 0 else math.inf
        den = [den[0]] + [d - c * m for d, m in zip(den[1:-1], num[:-1])]
        r = num[-1] / den[-1]
        num = [m - r * d for m, d in zip(num[:-1], den[:-1])]
        res.append(r)
        cap.append(c)
    return res, cap


def big(values):
    return [mpf(v) for v in values]


def ladder(R, tau):
    return divide(*coefficients(big(R), big(tau)))


def last_cell(R, tau):
    """Closed form of the last resistance and capacity."""
    R, tau = big(R), big(tau)
    a = []
    for i, ti in enumerate(tau):
        p = 1 / R[i]
        for j, tj in enumerate(tau):
            if j != i:
                p *= (ti / (ti - tj))**2
        a.append(p)
    r = 1 / sum(a)
    return r, 1 / (r**2 * sum(x / t for x, t in zip(a, tau)))


def foster_from_ladder(res, cap):
    """Diagonalize the heat equations of the ladder."""
    n = len(res)
    J = mp.matrix(n, n)
    for k in range(n):
        J[k, k] = (1 / res[k] + (1 / res[k - 1] if k else 0)) / cap[k]
        if k + 1 < n:
            J[k, k + 1] = J[k + 1, k] = -1 / (res[k] * mp.sqrt(cap[k] * cap[k + 1]))
    E, Q = mp.eigsy(J)
    pairs = sorted((1 / E[i], Q[0, i]**2 / cap[0] / E[i]) for i in range(n))
    return [p[1] for p in pairs], [p[0] for p in pairs]


def rel(x, y):
    return float(abs(x / y - 1))


def amplification(R, tau):
    """Sum over coefficients of |d ln r_n / d ln coefficient|."""
    num, den = coefficients(big(R), big(tau))
    r0 = divide(num, den)[0][-1]
    h, total = mpf(10)**-40, mpf(0)
    for which in range(2):
        for k in range(len((num, den)[which])):
            trial = [list(num), list(den)]
            trial[which][k] = trial[which][k] * (1 + h)
            total += abs(divide(*trial)[0][-1] / r0 - 1) / h
    return float(total)


def step(R, tau, t):
    return sum(r * (1 - np.exp(-t / x)) for r, x in zip(R, tau))


R = [0.6, 1.0, 0.8, 0.7, 0.9]


def taus(gap):
    return [1e-5, 3e-4, 1e-2, 1e-2 * (1 + gap), 0.1]


# The ladder must reproduce the Foster data, also for an extremely close pair.
for gap in (1e-2, 1e-8):
    res, cap = ladder(R, taus(gap))
    assert all(x > 0 for x in res + cap)
    R_back, tau_back = foster_from_ladder(res, cap)
    assert max(rel(a, b) for a, b in zip(R_back, R)) < 1e-30
    assert max(rel(a, b) for a, b in zip(tau_back, taus(gap))) < 1e-30

# Worked example: gap of one per cent.
tau = taus(1e-2)
res, cap = ladder(R, tau)
R_total = sum(R)
assert rel(sum(res), sum(big(R))) < 1e-30
print("Foster terms: R (K/W), tau (s)")
for r, x in zip(R, tau):
    print(f"  {r:.3f}  {x:.6g}")
print(f"total resistance {R_total:.4f} K/W")
print("five-cell ladder: r (K/W), c (J/K), r*c (s)")
for r, c in zip(res, cap):
    print(f"  {float(r):.6g}  {float(c):.6g}  {float(r * c):.6g}")
r_closed, c_closed = last_cell(R, tau)
print(f"last cell, closed form: {float(r_closed):.6g} K/W, {float(c_closed):.6g} J/K")

# A small shift of one time constant.
shifted = list(tau)
shifted[2] *= 1.005
res_s, cap_s = ladder(R, shifted)
t = np.logspace(-7, 1, 40001)
curve_change = np.max(np.abs(step(R, shifted, t) - step(R, tau, t)))
ratio = float(res_s[-1] / res[-1])
assert 0.2 < ratio < 0.3 and curve_change < 0.002 * R_total
print(f"tau_3 raised 0.5 %: last r {float(res_s[-1]):.6g} K/W, "
      f"last c {float(cap_s[-1]):.6g} J/K")
print(f"  ratio new/old last r {ratio:.4f}; largest curve change {curve_change:.3e} K/W")

# Merge the pair and compare with the analytic error bound.
Ra, Rb = R[2], R[3]
tau_m = math.exp((Ra * math.log(tau[2]) + Rb * math.log(tau[3])) / (Ra + Rb))
R4, tau4 = [R[0], R[1], Ra + Rb, R[4]], [tau[0], tau[1], tau_m, tau[4]]
u = (3 + math.sqrt(5)) / 2
M = (u * u - u) * math.exp(-u)
bound = 0.5 * M * Ra * Rb / (Ra + Rb) * math.log(tau[3] / tau[2])**2
merge_error = np.max(np.abs(step(R4, tau4, t) - step(R, tau, t)))
assert 0.97 * bound < merge_error <= bound * (1 + 1e-6)
res4, cap4 = ladder(R4, tau4)
print(f"merged term: {Ra + Rb:.3f} K/W at {tau_m:.7g} s; M = {M:.5f}")
print(f"merge error of curve {merge_error:.4e} K/W, bound {bound:.4e} K/W")
print("merged four-cell ladder: r (K/W), c (J/K)")
for r, c in zip(res4, cap4):
    print(f"  {float(r):.6g}  {float(c):.6g}")


def head_difference(gap):
    """Largest relative change of the first four cells caused by merging."""
    x = big(taus(gap))
    xm = mp.exp((Ra * mp.log(x[2]) + Rb * mp.log(x[3])) / (mpf(Ra) + mpf(Rb)))
    full = ladder(R, x)
    short = ladder([R[0], R[1], mpf(Ra) + mpf(Rb), R[4]], [x[0], x[1], xm, x[4]])
    return max(rel(a, b) for f, s in zip(full, short) for a, b in zip(f, s))


head_ratio = head_difference(1e-4) / head_difference(1e-5)
assert 90 < head_ratio < 110
print(f"change of first four cells, gap 1e-4 over 1e-5: {head_ratio:.2f}")

# Double precision against the high-precision ladder as the gap closes.
print("gap, last r exact (K/W), last r double (K/W), rel. error, amplification A")
for gap in (1e-2, 1e-4, 1e-6, 1e-8, 1e-10):
    x = taus(gap)
    good_r, good_c = ladder(R, x)
    closed = last_cell(R, x)
    assert rel(closed[0], good_r[-1]) < 1e-30 and rel(closed[1], good_c[-1]) < 1e-30
    bad_r, bad_c = divide(*coefficients(R, x))
    error = rel(mpf(bad_r[-1]), good_r[-1])
    A = amplification(R, x)
    assert error < 1000 * A * EPS
    if gap == 1e-2:
        assert error < 1e-9
    print(f"  {gap:.0e}  {float(good_r[-1]):.4e}  {bad_r[-1]:.4e}  {error:.2e}  {A:.3e}")

# At the closest gap the last cell is lost, the others and the curve are not.
assert error > 0.5
head_error = max(rel(mpf(a), b) for a, b in
                 zip(bad_r[:-1] + bad_c[:-1], good_r[:-1] + good_c[:-1]))
curve_error = 0.0
for w in np.logspace(0, 6, 200):
    s, z = 1j * w, 0.0
    for r, c in zip(reversed(bad_r), reversed(bad_c)):
        z = z + r
        z = 0.0 if math.isinf(c) else z / (1 + s * c * z)
    direct = sum(a / (1 + s * b) for a, b in zip(R, x))
    curve_error = max(curve_error, abs(z - direct))
assert head_error < 1e-9 and curve_error < 1e-9
print(f"gap 1e-10, double: error of cells 1-4 {head_error:.1e} (relative)")
print(f"  error of impedance {curve_error:.1e} K/W")

# Scaling of the real double-precision error over random fits.
rng = np.random.default_rng(4)
gaps, medians = [1e-3, 1e-4, 1e-5, 1e-6], []
for gap in gaps:
    errors = []
    for _ in range(60):
        Rj = [float(v) for v in np.array(R) * rng.uniform(0.8, 1.2, 5)]
        base = [float(v) for v in np.array([1e-5, 3e-4, 1e-2, 0.1]) * rng.uniform(0.8, 1.2, 4)]
        xj = base[:3] + [base[2] * (1 + gap), base[3]]
        errors.append(rel(mpf(divide(*coefficients(Rj, xj))[0][-1]), last_cell(Rj, xj)[0]))
    medians.append(float(np.median(errors)))
slope = np.polyfit(np.log(gaps), np.log(medians), 1)[0]
assert abs(slope + 2) < 0.3
print(f"median double error, gap 1e-3: {medians[0]:.2e}; gap 1e-6: {medians[-1]:.2e}")
print(f"  exponent of error against gap {slope:.3f}")

# Coefficient errors versus errors of the Foster data.
h = mpf(10)**-40
coef_r, coef_rc, data_r = [], [], []
for gap in (1e-4, 1e-6):
    x = taus(gap)
    num, den = coefficients(big(R), big(x))
    r0, c0 = divide(num, den)
    den2 = list(den)
    den2[2] *= 1 + h
    r1, c1 = divide(num, den2)
    coef_r.append(float(abs(r1[-1] / r0[-1] - 1) / h))
    coef_rc.append(float(abs(r1[-1] * c1[-1] / (r0[-1] * c0[-1]) - 1) / h))
    y = big(x)
    y[2] *= 1 + h
    data_r.append(float(abs(ladder(R, y)[0][-1] / r0[-1] - 1) / h))
    assert abs(data_r[-1] * gap / 2 - 1) < 0.01
assert abs(coef_r[1] / coef_r[0] / 1e4 - 1) < 0.05
assert abs(coef_rc[1] / coef_rc[0] - 1) < 0.05
last_tau = float(r0[-1] * c0[-1])
assert abs(last_tau / 1e-2 - 1) < 1e-5
print("amplification at gap 1e-4 and 1e-6:")
print(f"  s^2 coefficient of D -> last r   {coef_r[0]:.3e}  {coef_r[1]:.3e}")
print(f"  s^2 coefficient of D -> last r*c {coef_rc[0]:.3e}  {coef_rc[1]:.3e}")
print(f"  tau_3 -> last r                  {data_r[0]:.3e}  {data_r[1]:.3e}")
print(f"last r*c at gap 1e-6: {last_tau:.7g} s")

# Second kind of near cancellation: one very small Foster resistance.
x = [1e-5, 3e-4, 3e-3, 2e-2, 0.1]
limit = math.prod((1 - b / x[2])**2 for j, b in enumerate(x) if j != 2)
small_A = []
for tiny in (1e-9, 1e-11):
    Rt = [0.6, 1.0, tiny, 0.7, 0.9]
    r_last = float(ladder(Rt, x)[0][-1])
    assert abs(r_last / tiny / limit - 1) < 1e-3
    small_A.append(amplification(Rt, x))
    print(f"tiny R_3 = {tiny:.0e} K/W: last r {r_last:.4e} K/W, A {small_A[-1]:.3e}")
assert abs(small_A[1] / small_A[0] / 100 - 1) < 0.02
print(f"  limiting ratio last r / R_3: {limit:.5g}")

# Working precision chosen from the amplification: ten digits are wanted.
x = taus(1e-8)
exact = last_cell(R, x)[0]
digits = 10 + math.ceil(math.log10(amplification(R, x))) + 3
with mp.workdps(digits):
    trial = ladder(R, x)[0][-1]
precision_error = rel(trial, exact)
assert precision_error < 1e-10
print(f"gap 1e-8: {digits} working digits give last r to {precision_error:.1e} (relative)")

print("every check passed")
```

Printed output:

```
Foster terms: R (K/W), tau (s)
  0.600  1e-05
  1.000  0.0003
  0.800  0.01
  0.700  0.0101
  0.900  0.1
total resistance 4.0000 K/W
five-cell ladder: r (K/W), c (J/K), r*c (s)
  0.670621  1.57501e-05  1.05624e-05
  1.02827  0.000289815  0.000298008
  1.58194  0.00639768  0.0101207
  0.716407  0.131489  0.0941999
  0.00276389  3.65317  0.010097
last cell, closed form: 0.00276389 K/W, 3.65317 J/K
tau_3 raised 0.5 %: last r 0.000686865 K/W, last c 14.6863 J/K
  ratio new/old last r 0.2485; largest curve change 1.468e-03 K/W
merged term: 1.500 K/W at 0.01004654 s; M = 0.30900
merge error of curve 5.7109e-06 K/W, bound 5.7109e-06 K/W
merged four-cell ladder: r (K/W), c (J/K)
  0.670621  1.57501e-05
  1.02827  0.000289815
  1.58198  0.00639774
  0.719131  0.131557
change of first four cells, gap 1e-4 over 1e-5: 99.98
gap, last r exact (K/W), last r double (K/W), rel. error, amplification A
  1e-02  2.7639e-03  2.7639e-03  2.21e-12  2.107e+05
  1e-04  2.8390e-07  2.8390e-07  8.98e-08  2.090e+09
  1e-06  2.8396e-11  2.8422e-11  9.33e-04  2.090e+13
  1e-08  2.8396e-15  -1.9984e-15  1.70e+00  2.090e+17
  1e-10  2.8396e-19  2.8866e-15  1.02e+04  2.090e+21
gap 1e-10, double: error of cells 1-4 3.2e-15 (relative)
  error of impedance 2.2e-15 K/W
median double error, gap 1e-3: 1.21e-09; gap 1e-6: 1.03e-03
  exponent of error against gap -1.968
amplification at gap 1e-4 and 1e-6:
  s^2 coefficient of D -> last r   9.847e+08  9.846e+12
  s^2 coefficient of D -> last r*c 4.340e+02  4.340e+02
  tau_3 -> last r                  2.000e+04  2.000e+06
last r*c at gap 1e-6: 0.01000001 s
tiny R_3 = 1e-09 K/W: last r 2.7010e-05 K/W, A 1.126e+10
tiny R_3 = 1e-11 K/W: last r 2.7011e-07 K/W, A 1.126e+12
  limiting ratio last r / R_3: 27011
gap 1e-8: 31 working digits give last r to 2.0e-15 (relative)
every check passed
```
